# Uneven hole Landau levels of the axial Luttinger Hamiltonian: a numerical check

```python
"""Hole Landau levels of the Luttinger Hamiltonian, B along [001], kz = 0.

Result under test (hole energy positive, unit hbar*e*B/m0):
  E = g1*x - tau*(g2 - kappa/2) +- R,   x = n - 1/2,   n >= 2,
  R^2 = (g2*x + tau*(kappa - g1))^2 + 3*gbar^2*n*(n-1),
  gbar = (g2 + g3)/2; tau = +1: spin pair (3/2, -1/2), set I;
  tau = -1: spin pair (1/2, -3/2), set II.
  For n = 0, 1 one unpaired state per set:
  E = (g1 - tau*g2)*(n + 1/2) - (1 - tau/2)*kappa.
g1, g2, g3, kappa, q: Luttinger parameters. Wave vectors are in units of
1/l, l = sqrt(hbar/(e*B)). The oscillator number is N; F = N + Jz.
The axial Hamiltonian is the full one averaged over rotations about z.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc

SIZE = 40


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


def k_products(size, kz=0.0, dx=0.0, dy=0.0):
    """Ordered products k_i k_j, exact on the lowest oscillator states."""
    a = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
    one = np.eye(size + 2)
    k = [(a + a.T) / np.sqrt(2) + dx * one,
         (a.T - a) / (1j * np.sqrt(2)) + dy * one, kz * one]
    return [[(k[i] @ k[j])[:size, :size] for j in range(3)]
            for i in range(3)]


def quadratic(c0, c2, c3, ops, kk):
    one = np.eye(len(ops[0]))
    ham = sum(np.kron(c0 * one - c2 * ops[i] @ ops[i], kk[i][i])
              for i in range(3))
    for i, j in ((0, 1), (1, 2), (2, 0)):
        sym_op = (ops[i] @ ops[j] + ops[j] @ ops[i]) / 2
        sym_k = (kk[i][j] + kk[j][i]) / 2
        ham = ham - 2 * c3 * np.kron(sym_op, sym_k)
    return ham


J32 = spin_matrices(1.5)
M4 = np.diag(J32[2])


def four_band(par, kk, J=J32, q=0.0):
    g1, g2, g3, kappa = par
    zeeman = kappa * J[2] + q * J[2] @ J[2] @ J[2]
    return (quadratic(g1 / 2 + 5 * g2 / 4, g2, g3, J, kk)
            + np.kron(zeeman, np.eye(len(kk[0][0]))))


L6 = [np.kron(o, np.eye(2)) for o in spin_matrices(1)]
S6 = [np.kron(np.eye(3), o) for o in spin_matrices(0.5)]
M6 = np.diag(L6[2] + S6[2])


def six_band(par, kk, split):
    g1, g2, g3, kappa = par
    ls = sum(L6[i] @ S6[i] for i in range(3))
    local = ((3 * kappa + 1) / 2 * L6[2] - S6[2]
             + split / 3 * (np.eye(6) - 2 * ls))
    return (quadratic(g1 / 2 + 2 * g2, 3 * g2, 3 * g3, L6, kk)
            + np.kron(local, np.eye(len(kk[0][0]))))


def total_f(m):
    return (np.real(m)[:, None] + np.arange(SIZE)).ravel()


def axial(ham, m):
    """Average of the Hamiltonian over rotations by 0 and 45 degrees."""
    f = total_f(m)
    return ham * (1 + np.exp(0.25j * np.pi * (f[:, None] - f))) / 2


def block_index(m, n, tau):
    f = n - 0.5 if tau == 1 else n - 1.5
    pair = (1.5, -0.5) if tau == 1 else (0.5, -1.5)
    mm = np.repeat(np.real(m), SIZE)
    member = np.isclose(mm, pair[0]) | np.isclose(mm, pair[1])
    return np.where(member & np.isclose(total_f(m), f))[0]


def block_eig(ham, m, n, tau):
    idx = block_index(m, n, tau)
    return np.linalg.eigh(ham[np.ix_(idx, idx)])


def root(par, x, tau):
    g1, g2, g3, kappa = par
    return np.sqrt((g2 * x + tau * (kappa - g1))**2
                   + 0.75 * (g2 + g3)**2 * (x * x - 0.25))


def level(par, n, tau, sign):
    g1, g2, g3, kappa = par
    if n < 2:
        return (g1 - tau * g2) * (n + 0.5) - (1 - tau / 2) * kappa
    x = n - 0.5
    return g1 * x - tau * (g2 - kappa / 2) + sign * root(par, x, tau)


def big_gamma(par):
    return np.sqrt(par[1]**2 + 0.75 * (par[1] + par[2])**2)


# Rough, rounded germanium-like inputs
PAR = (13.0, 4.0, 5.5, 3.5)
Q_CUBIC = 0.07
B, TEMP = 5.0, 4.0
SPLIT_MEV, GAP_MEV = 300.0, 900.0
MOBILITY, MOBILITY_300 = 1e5, 2e3       # cm2/Vs
STRAIN_SPLIT_EV, PERMITTIVITY = 8.0, 16.0
g1, g2, g3, kappa = PAR
gbar, delta, G = (g2 + g3) / 2, kappa - g1, big_gamma(PAR)
KK = k_products(SIZE)
full = four_band(PAR, KK)
ax = axial(full, M4)
f4 = total_f(M4)

# Commutator of kinetic wave vectors for charge -e, with hbar = e = 1
X, Y, b = sp.symbols('x y b', positive=True)
wave = sp.Function('w')(X, Y)
kx_op = lambda u: -sp.I * sp.diff(u, X) - b * Y / 2 * u
ky_op = lambda u: -sp.I * sp.diff(u, Y) + b * X / 2 * u
comm = sp.expand(kx_op(ky_op(wave)) - ky_op(kx_op(wave)))
assert sp.simplify(comm + sp.I * b * wave) == 0

# Sign of kappa: eliminate an s-like conduction band, keeping operator order
eps = np.array([[[(i - j) * (j - k) * (k - i) / 2 for k in range(3)]
                 for j in range(3)] for i in range(3)])
Jcart = [np.kron(-1j * eps[i], np.eye(2))
         + np.kron(np.eye(3), spin_matrices(0.5)[i]) for i in range(3)]
jsq, vecs = np.linalg.eigh(sum(o @ o for o in Jcart))
V = vecs[:, np.isclose(jsq, 3.75)]
assert V.shape[1] == 4
kk_tilt = k_products(12, kz=0.3)
folded = np.zeros((72, 72), complex)
for i in range(3):
    for j in range(3):
        unit = np.zeros((3, 3))
        unit[i, j] = 1
        folded += 3 * np.kron(np.kron(unit, np.eye(2)), kk_tilt[i][j])
W = np.kron(V, np.eye(12))
Jproj = [V.conj().T @ o @ V for o in Jcart]
assert np.allclose(W.conj().T @ folded @ W,
                   four_band((2, 1, 1, 1), kk_tilt, Jproj), atol=1e-10)

# Warping changes F by 4 only; spin sets separate only at kz = 0
df = f4[:, None] - f4
assert np.allclose(full[(abs(df) > 0.1) & (abs(abs(df) - 4) > 0.1)], 0)
assert np.max(abs(full[abs(abs(df) - 4) < 0.1])) > 0.1
assert np.allclose(ax[abs(df) > 0.1], 0, atol=1e-10)
set_one = np.repeat(np.isin(M4, (1.5, -0.5)), SIZE)
assert np.allclose(full[np.ix_(set_one, ~set_one)], 0)
tilted = four_band(PAR, k_products(SIZE, kz=0.5))
assert np.max(abs(tilted[np.ix_(set_one, ~set_one)])) > 0.1

# Complete low spectrum against the closed formula
for par in (PAR, (7.0, 2.0, 3.0, 1.2), (5.0, 1.0, 1.5, -0.4)):
    numeric = np.linalg.eigvalsh(axial(four_band(par, KK), M4))[:60]
    formula = sorted([level(par, n, t, s) for t in (1, -1)
                      for n in range(2, SIZE) for s in (1, -1)]
                     + [level(par, n, t, 1) for t in (1, -1)
                        for n in (0, 1)])[:60]
    assert np.allclose(numeric, formula, atol=1e-8)

# Unpaired states continue the upper branch; component weights
assert g1 - kappa > g2 / 2
for tau in (1, -1):
    for n in (0, 1):
        x = n - 0.5
        upper = g1 * x - tau * (g2 - kappa / 2) + root(PAR, x, tau)
        assert np.isclose(block_eig(ax, M4, n, tau)[0][0], upper)
    for n in (2, 5, 9):
        x = n - 0.5
        ratio = (tau * g2 * x + delta) / root(PAR, x, tau)
        weights = abs(block_eig(ax, M4, n, tau)[1][0])**2
        assert np.allclose(weights, [(1 - ratio) / 2, (1 + ratio) / 2])


# Uneven spacing, its reversal, and its two uniform limits
def second_differences(par, tau):
    ham = axial(four_band(par, KK), M4)
    e = np.array([block_eig(ham, M4, n, tau)[0] for n in range(2, 25)])
    return np.diff(e, n=2, axis=0)


reverse = (6.0, 2.0, 3.0, 4.5)
assert abs(reverse[3] - reverse[0]) < big_gamma(reverse) / 2
assert abs(delta) > G / 2
for tau in (1, -1):
    d2 = second_differences(PAR, tau)
    assert np.all(d2[:, 0] < 0) and np.all(d2[:, 1] > 0)
    d2 = second_differences(reverse, tau)
    assert np.all(d2[:, 0] > 0) and np.all(d2[:, 1] < 0)
    uniform = (g1, g2, g3, g1 - G / 2)
    assert np.allclose(second_differences(uniform, tau), 0, atol=1e-8)
    for x in (1.5, 3.2, 8.5):
        h = 1e-3
        curve = (root(PAR, x + h, tau) - 2 * root(PAR, x, tau)
                 + root(PAR, x - h, tau)) / h**2
        expect = 3 * gbar**2 * (delta**2 - G**2 / 4) / root(PAR, x, tau)**3
        assert np.isclose(curve, expect, rtol=1e-4)
assert np.allclose(second_differences((g1, g2, -g2, kappa), -1), 0,
                   atol=1e-8)

# Large-n expansion: remainder must fall as 1/x^2
for tau in (1, -1):
    rest = []
    for n in (20, 39):
        x = n - 0.5
        e = block_eig(ax, M4, n, tau)[0]
        series = (G * x + tau * g2 * delta / G
                  + 3 * gbar**2 * (delta**2 - G**2 / 4) / (2 * G**3 * x))
        rest.append((e[1] - e[0]) / 2 - series)
    assert abs(rest[1]) < 2e-3 and 3.4 < rest[0] / rest[1] < 4.5


# Zero-field axial bands give the limiting spacings
def classical(angle):
    k = (np.cos(angle), np.sin(angle), 0.0)
    kk = [[np.array([[p * r]]) for r in k] for p in k]
    return four_band((g1, g2, g3, 0.0), kk)


U = np.diag(np.exp(-0.25j * np.pi * M4))
mean_band = (classical(0.3)
             + U.conj().T @ classical(0.3 + np.pi / 4) @ U) / 2
assert np.allclose(2 * np.linalg.eigvalsh(mean_band),
                   [g1 - G, g1 - G, g1 + G, g1 + G])

# Velocity from the k-derivative equals the commutator with the raising
# operator (isotropic parameters, where the full Hamiltonian is axial)
iso = (g1, gbar, gbar, kappa)
H_shift = lambda dx, dy: four_band(iso, k_products(SIZE, 0.0, dx, dy))
v_plus = (H_shift(.5, 0) - H_shift(-.5, 0)
          + 1j * (H_shift(0, .5) - H_shift(0, -.5)))
raising = np.kron(np.eye(4), np.diag(np.sqrt(np.arange(1, SIZE)), -1))
H_iso = H_shift(0, 0)
commutator = np.sqrt(2) * (H_iso @ raising - raising @ H_iso)
low = np.where(np.tile(np.arange(SIZE), 4) < SIZE - 4)[0]
assert np.allclose(v_plus[np.ix_(low, low)], commutator[np.ix_(low, low)],
                   atol=1e-9)

# Six-band model returns to the four-band levels for a large splitting
far = axial(six_band(PAR, KK, 1e8), M6)
for tau in (1, -1):
    for n in (0, 1, 2, 3, 6):
        e4 = block_eig(ax, M4, n, tau)[0]
        e6 = block_eig(far, M6, n, tau)[0][:len(e4)]
        assert np.allclose(e4, e6, atol=1e-4)

# Worked example and neglected effects
unit = sc.hbar * B / sc.m_e * 1e3       # meV
length = np.sqrt(sc.hbar / (sc.e * B)) * 1e9
kT = sc.k * TEMP / sc.e * 1e3
split_ham = axial(six_band(PAR, KK, SPLIT_MEV / unit), M6)
q_ham = axial(four_band(PAR, KK, q=Q_CUBIC), M4)
KZ_STEP = 0.01
kz_ham = axial(four_band(PAR, k_products(SIZE, kz=KZ_STEP)), M4)


def warped(n, tau, branch, strength=1.0):
    idx = block_index(M4, n, tau)
    e, v = block_eig(ax, M4, n, tau)
    vec = np.zeros(4 * SIZE, complex)
    vec[idx] = v[:, branch]
    w, u = np.linalg.eigh(ax + strength * (full - ax))
    overlap = abs(u.conj().T @ vec)**2
    best = np.argmax(overlap)
    return w[best] - e[branch], overlap[best]


states = []
for tau in (1, -1):
    for n in range(0, 10):
        for branch in range(1 if n < 2 else 2):
            sign = 1 if n < 2 or branch == 1 else -1
            states.append((level(PAR, n, tau, sign), n, tau, branch))
states.sort()
_, n0, t0, b0 = states[0]
scaling = warped(n0, t0, b0, 0.04)[0] / warped(n0, t0, b0, 0.02)[0]
assert abs(scaling - 4) < 0.1           # no first-order warping shift

print(f"Inputs: g1={g1} g2={g2} g3={g3} kappa={kappa} q={Q_CUBIC}")
print(f"Field {B} T, temperature {TEMP} K")
print(f"Energy unit hbar*e*B/m0 = {unit:.4f} meV; l = {length:.2f} nm")
print(f"gbar = {gbar:.3f}, delta = {delta:.3f}, Gamma = {G:.4f}")
xw = 1.5
idx = block_index(M4, 2, -1)
mat = ax[np.ix_(idx, idx)].real
hw = (mat[0, 0] - mat[1, 1]) / 2
print("Block set II, n=2 (energy unit hbar*e*B/m0):")
print(f" diagonal {mat[0,0]:.4f}, {mat[1,1]:.4f}; coupling {mat[0,1]:.4f}")
print(f" mean {np.trace(mat)/2:.4f}, half diff {hw:.4f}, "
      f"R {root(PAR, xw, -1):.4f}")
print(f" levels {level(PAR,2,-1,-1):.4f}, {level(PAR,2,-1,1):.4f}")
wt = abs(block_eig(ax, M4, 2, -1)[1][:, 0])**2
print(f" lower-state weights: Jz=1/2 {wt[0]:.4f}, Jz=-3/2 {wt[1]:.4f}")
print("Unpaired levels (meV), n=0 and n=1:")
for tau, name in ((1, "I"), (-1, "II")):
    print(f" set {name}: {unit*level(PAR,0,tau,1):.3f}, "
          f"{unit*level(PAR,1,tau,1):.3f}")
print("Paired levels (meV): n, I lower, II lower, I upper, II upper")
for n in range(2, 8):
    row = [unit * level(PAR, n, t, s) for s in (-1, 1) for t in (1, -1)]
    print(f" {n}  " + "  ".join(f"{e:.3f}" for e in row))
print("Step masses (m0), n to n+1: I lower, II lower, I upper, II upper")
for n in (2, 3, 4, 5, 6, 20):
    row = [1 / (level(PAR, n + 1, t, s) - level(PAR, n, t, s))
           for s in (-1, 1) for t in (1, -1)]
    print(f" {n}  " + "  ".join(f"{m:.4f}" for m in row))
print(f"Limiting masses (m0): lower {1/(g1-G):.4f}, upper {1/(g1+G):.4f}")
print(f"Limiting spacings (meV): lower {unit*(g1-G):.3f}, "
      f"upper {unit*(g1+G):.3f}")
print("Lowest levels: energy; shifts by warping, q, split-off (all meV);")
print("  overlap with warped state; m0/mz along kz at kz=0")
for e, n, tau, branch in states[:6]:
    shift_w, overlap = warped(n, tau, branch)
    shift_q = block_eig(q_ham, M4, n, tau)[0][branch] - e
    shift_s = block_eig(split_ham, M6, n, tau)[0][branch] - e
    fval = n - 0.5 if tau == 1 else n - 1.5
    idx = np.where(np.isclose(f4, fval))[0]
    ez = np.linalg.eigvalsh(kz_ham[np.ix_(idx, idx)])
    curvature = 2 * (ez[np.argmin(abs(ez - e))] - e) / KZ_STEP**2
    label = "single" if n < 2 else ("lower" if branch == 0 else "upper")
    print(f" {'I' if tau == 1 else 'II'} n={n} {label}: {unit*e:.3f}; "
          f"{unit*shift_w:.3f}, {unit*shift_q:.3f}, {unit*shift_s:.4f}; "
          f"{overlap:.3f}; {curvature:.2f}")
grid = np.arange(0, 2.01, 0.05)
bottom = [np.linalg.eigvalsh(
    axial(four_band(PAR, k_products(SIZE, kz=z)), M4))[0] for z in grid]
ib = int(np.argmin(bottom))
print(f"Lowest axial energy over kz: {unit*bottom[ib]:.3f} meV "
      f"at kz = {grid[ib]/length:.4f} 1/nm")
print(f"Split-off energy {SPLIT_MEV:.0f} meV; direct gap {GAP_MEV:.0f} meV")
print(f"Sixth level / direct gap = {unit*states[5][0]/GAP_MEV:.5f}")
strain = unit * (g1 - G) / (STRAIN_SPLIT_EV * 1e3) * 100
print(f"Strain splitting input {STRAIN_SPLIT_EV} eV per unit strain")
print(f"Strain splitting edge by lower limiting spacing: {strain:.4f} %")
for mob, temp in ((MOBILITY, TEMP), (MOBILITY_300, 300.0)):
    mub = mob * 1e-4 * B
    print(f"At {temp:.0f} K: mobility {mob:.0f} cm2/Vs, mu*B = {mub:.1f}, "
          f"hbar/tau = {unit*(g1-G)/mub:.3f} meV, "
          f"kT = {sc.k*temp/sc.e*1e3:.3f} meV")
rydberg = sc.value('Rydberg constant times hc in eV') * 1e3
print(f"Acceptor scale Ry/(g1*eps^2), eps={PERMITTIVITY:.0f}: "
      f"{rydberg/(g1*PERMITTIVITY**2):.2f} meV")
mh = sc.m_e / (g1 - 2 * gbar)
nv = 2 * (mh * sc.k * TEMP / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
print(f"Zero-field heavy-hole degeneracy density at {TEMP:.0f} K: "
      f"{nv:.2e} cm^-3")
print("all tests passed")
```

It prints:

```
Inputs: g1=13.0 g2=4.0 g3=5.5 kappa=3.5 q=0.07
Field 5.0 T, temperature 4.0 K
Energy unit hbar*e*B/m0 = 0.5788 meV; l = 11.47 nm
gbar = 4.750, delta = -9.500, Gamma = 9.1481
Block set II, n=2 (energy unit hbar*e*B/m0):
 diagonal 6.2500, 37.2500; coupling -11.6351
 mean 21.7500, half diff -15.5000, R 19.3810
 levels 2.3690, 41.1310
 lower-state weights: Jz=1/2 0.8999, Jz=-3/2 0.1001
Unpaired levels (meV), n=0 and n=1:
 set I: 1.592, 6.801
 set II: 1.881, 11.721
Paired levels (meV): n, I lower, II lower, I upper, II upper
 2  2.952  1.371  17.018  23.808
 3  5.841  3.883  29.179  36.347
 4  8.333  6.258  41.736  49.021
 5  10.701  8.576  54.418  61.753
 6  13.016  10.864  67.153  74.514
 7  15.303  13.136  79.916  87.292
Step masses (m0), n to n+1: I lower, II lower, I upper, II upper
 2  0.2003  0.2305  0.0476  0.0462
 3  0.2323  0.2437  0.0461  0.0457
 4  0.2445  0.2497  0.0456  0.0455
 5  0.2501  0.2529  0.0455  0.0454
 6  0.2531  0.2548  0.0454  0.0453
 20  0.2591  0.2591  0.0452  0.0452
Limiting masses (m0): lower 0.2596, upper 0.0452
Limiting spacings (meV): lower 2.230, upper 12.820
Lowest levels: energy; shifts by warping, q, split-off (all meV);
  overlap with warped state; m0/mz along kz at kz=0
 II n=2 lower: 1.371; -0.061, -0.009, -0.0003; 0.993; 11.65
 I n=0 single: 1.592; -0.088, -0.005, -0.0001; 0.989; 0.26
 II n=0 single: 1.881; -0.213, -0.137, -0.0000; 0.954; 5.00
 I n=2 lower: 2.952; -0.115, 0.086, -0.0488; 0.990; -24.77
 II n=3 lower: 3.883; -0.156, -0.017, -0.0002; 0.983; 24.90
 I n=3 lower: 5.841; -0.274, 0.064, -0.0707; 0.975; -41.30
Lowest axial energy over kz: 1.371 meV at kz = 0.0000 1/nm
Split-off energy 300 meV; direct gap 900 meV
Sixth level / direct gap = 0.00649
Strain splitting input 8.0 eV per unit strain
Strain splitting edge by lower limiting spacing: 0.0279 %
At 4 K: mobility 100000 cm2/Vs, mu*B = 50.0, hbar/tau = 0.045 meV, kT = 0.345 meV
At 300 K: mobility 2000 cm2/Vs, mu*B = 1.0, hbar/tau = 2.230 meV, kT = 25.852 meV
Acceptor scale Ry/(g1*eps^2), eps=16: 4.09 meV
Zero-field heavy-hole degeneracy density at 4 K: 5.90e+15 cm^-3
all tests passed
```
